# Diffusion-limited time to fill a 50 micrometre resist hole with copper: a numerical check

```python
"""
Diffusion-limited filling of resist holes with copper from the base.
Result under test:  T = L*(L/2 + p*delta) / (V*D*c_b)
  L      hole depth              p    open-area fraction of the hole array
  delta  outer boundary layer    V    molar volume of copper
  D      diffusivity of Cu2+     c_b  bulk concentration of Cu2+
The growth law is tested against a transient moving-boundary calculation,
the outer length p*delta against an axisymmetric solution of one array cell.
Neglected effects are then sized. SI units inside, engineering units printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import gamma, gammainc, j0, j1, jn_zeros

um = 1e-6
F = const.physical_constants["Faraday constant"][0]

# ---------- inputs (bath values are rough typical ones) ----------
L, diameter, pitch, delta = 50*um, 10*um, 20*um, 100*um
D, c_b, acid = 5e-10, 250.0, 1800.0
molar_mass, density = 63.546e-3, 8960.0
temperature, activation = 298.15, 20e3
upstream = 0.01                       # patterned length swept by the flow
a = diameter/2
p = np.pi*a**2/pitch**2
b = pitch/np.sqrt(np.pi)              # radius of round cell of equal area
V = molar_mass/density
K = V*D*c_b
outer = p*delta


def fill_time(outer_length, height=L):
    return (height*(L + outer_length) - height**2/2)/K


T = fill_time(outer)


def metal_height(t):
    return L + outer - np.sqrt((L + outer)**2 - 2*K*t)


def current(t):
    return 2*F*D*c_b/(L - metal_height(t) + outer)


# ---------- charge passed must equal charge of the copper plug ----------
charge = quad(current, 0, T)[0]
assert abs(charge/(2*F*L/V) - 1) < 1e-6


# ---------- transient diffusion with a moving metal surface ----------
def transient_time(eps, frac, layer, stop, n=60):
    """Lengths in L, times in L^2/D, concentration in c_b; eps = V*c_b."""
    dz, dx = layer/n, 1.0/n
    xi = np.arange(1, n)*dx           # 0 at mouth, 1 at metal

    def rhs(t, y):
        out, mouth, c, depth = y[:n-1], y[n-1], y[n:2*n-1], y[-1]
        co = np.concatenate(([1.0], out, [mouth]))
        ch = np.concatenate(([mouth], c, [0.0]))
        slope = (4*c[-1] - c[-2])/(2*dx*depth)
        rate = -eps*slope
        d_out = np.diff(co, 2)/dz**2
        d_hole = (np.diff(ch, 2)/(dx*depth)**2
                  + xi*rate/depth*(ch[2:] - ch[:-2])/(2*dx))
        gain = (out[-1] - mouth)/(dz*frac) - (mouth - c[0])/(dx*depth)
        d_mouth = gain/(dz/(2*frac) + dx*depth/2)
        return np.concatenate((d_out, [d_mouth], d_hole, [rate]))

    def reached(t, y):
        return y[-1] - stop
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 5/eps), np.ones(2*n), method="BDF",
                    rtol=1e-7, atol=1e-9, events=reached)
    assert sol.status == 1
    return sol.t_events[0][0]


eps, stop = V*c_b, 0.02
t_transient = transient_time(eps, p, delta/L, stop)*L**2/D
t_steady = fill_time(outer, (1 - stop)*L)
saved_numeric = t_steady - t_transient
left = stop*L
saved_at_stop = (delta**2/3*outer/(outer + left) + L*(L/2 + outer))/D
saved_full = (delta**2/3 + L*(L/2 + outer))/D
assert abs(t_transient/t_steady - 1) < 0.01
# 5 %: start-up concentration jump is resolved on a finite grid
assert abs(saved_numeric/saved_at_stop - 1) < 0.05


# ---------- steady diffusion in one array cell, axisymmetric ----------
def cell_length(hole_depth, height, step=0.4*um):
    """Length of a straight column of hole area with the same resistance."""
    re = np.concatenate((np.linspace(0, a, 13), np.linspace(a, b, 16)[1:]))
    nh, no = round(hole_depth/step), round(height/step)
    ze = np.concatenate((np.linspace(-hole_depth, 0, nh + 1),
                         np.linspace(0, height, no + 1)[1:]))
    rc, zc = (re[1:] + re[:-1])/2, (ze[1:] + ze[:-1])/2
    area, dz = np.pi*np.diff(re**2), np.diff(ze)
    index = -np.ones((len(zc), len(rc)), dtype=int)
    active = (zc[:, None] > 0) | (rc[None, :] < a)
    index[active] = np.arange(active.sum())
    size = active.sum()
    diag, rhs = np.zeros(size), np.zeros(size)
    rows, cols, vals = [], [], []

    def link(m, n, g):
        diag[m] += g
        diag[n] += g
        rows.extend((m, n))
        cols.extend((n, m))
        vals.extend((-g, -g))

    for k in range(len(zc)):
        for i in range(len(rc)):
            m = index[k, i]
            if m < 0:
                continue
            if i + 1 < len(rc) and index[k, i+1] >= 0:
                link(m, index[k, i+1],
                     2*np.pi*re[i+1]*dz[k]/(rc[i+1] - rc[i]))
            if k + 1 < len(zc):
                link(m, index[k+1, i], area[i]/(zc[k+1] - zc[k]))
            else:
                diag[m] += 2*area[i]/dz[k]
                rhs[m] += 2*area[i]/dz[k]
            if k == 0:
                diag[m] += 2*area[i]/dz[k]
    rows.extend(range(size))
    cols.extend(range(size))
    vals.extend(diag)
    c = spsolve(coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsc(),
                rhs)
    base = index[0] >= 0
    flow = np.sum(2*area[base]/dz[0]*c[index[0][base]])
    return np.pi*a**2/flow


ref = cell_length(20*um, 40*um)
slope_outer = (ref - cell_length(20*um, 28*um))/(12*um)
slope_hole = (cell_length(28*um, 40*um) - ref)/(8*um)
assert abs(slope_outer/p - 1) < 0.005
assert abs(slope_hole - 1) < 0.005
crowding = ref - 20*um - p*40*um
k_n = jn_zeros(1, 500)/b
crowding_bound = np.sum(4*j1(k_n*a)**2/(k_n**3*b**2*j0(k_n*b)**2))
# uniform mouth flux overestimates slightly; the grid adds a few per cent
assert 0.88 < crowding/crowding_bound < 1.04
T_crowding = fill_time(outer + crowding)

# ---------- migration: Cu2+, H+, HSO4- (taken as undissociated, which
# gives the largest migration factor) ----------
c_H, c_B = acid - c_b, acid + c_b     # sulfate of the salt binds H+
assert abs(2*c_b + c_H - c_B) < 1e-9
migration = (c_b + c_H + c_B - 2*np.sqrt(c_H*c_B))/c_b
charges = np.array([2.0, 1.0, -1.0])


def nernst_planck(x, c):
    flux = np.array([1.0, 0.0, 0.0])
    field = -np.sum(charges*flux)/np.sum(charges**2*c)
    return -flux - charges*c*field


def copper_gone(x, c):
    return c[0]


copper_gone.terminal = True
path = solve_ivp(nernst_planck, (0, 3*c_b), [c_b, c_H, c_B],
                 events=copper_gone, rtol=1e-9, atol=1e-8)
assert path.status == 1
assert abs(path.t_events[0][0]/c_b/migration - 1) < 1e-5
T_migration = T/migration

# ---------- wall shear that belongs to delta (laminar layer, wall taken
# as free of copper) ----------


def layer_profile(x, y):              # shear = D = 1
    return gammainc(1/3, y**3/(9*x))


s = 1e-3
lhs = 0.8*(layer_profile(1+s, 0.8) - layer_profile(1-s, 0.8))/(2*s)
rhs_pde = (layer_profile(1, 0.8+s) - 2*layer_profile(1, 0.8)
           + layer_profile(1, 0.8-s))/s**2
assert abs(lhs/rhs_pde - 1) < 1e-3
assert abs(layer_profile(1, s)/s*gamma(4/3)*9**(1/3) - 1) < 1e-3
shear = 9*gamma(4/3)**3*D*upstream/delta**3


# ---------- model eddy in the top part of the hole ----------
def eddy_gain(strength, n=40):
    """Relative gain of flux through a unit square, stream function
    strength*sin(pi x)*sin(pi z), unit diffusivity."""
    e = np.linspace(0, 1, n + 1)
    psi = strength*np.outer(np.sin(np.pi*e), np.sin(np.pi*e))
    A, r = np.zeros((n*n, n*n)), np.zeros(n*n)

    def face(m, q, vol):              # flux from cell m to cell q
        A[m, m] += vol/2 + 1
        A[m, q] += vol/2 - 1
        A[q, m] -= vol/2 + 1
        A[q, q] -= vol/2 - 1

    for i in range(n):
        for k in range(n):
            m = i*n + k
            if i + 1 < n:
                face(m, m + n, psi[i+1, k+1] - psi[i+1, k])
            if k + 1 < n:
                face(m, m + 1, psi[i, k+1] - psi[i+1, k+1])
            else:
                A[m, m] += 2
                r[m] += 2
            if k == 0:
                A[m, m] += 2
    c = np.linalg.solve(A, r).reshape(n, n)
    return np.sum(2*(1 - c[:, -1]))/n*n*(1/1.0) - 1 if False else \
        np.sum(2*(1 - c[:, -1])) - 1


assert abs(eddy_gain(0.3)/(0.3**2/8) - 1) < 0.03
mouth_speed = shear*a
strength = mouth_speed*diameter/(np.pi*D)
gain = eddy_gain(strength)
eddy_length = diameter*gain/(1 + gain)
T_eddy = fill_time(outer - eddy_length)

# ---------- sensitivities and combined estimate ----------
warm = np.exp(activation/const.R*(1/temperature - 1/(temperature + 5)))
T_delta = fill_time(1.2*outer)
T_all = fill_time(outer + crowding - eddy_length)/migration
T_column = fill_time(delta)
i_start, i_end = current(0), 2*F*D*c_b/outer
T_constant = 2*F*L/(V*i_start)
T_half = fill_time(outer, L/2)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def percent(t):
    return 100*(t/T - 1)


show("hole depth L", L/um, "um")
show("hole diameter", diameter/um, "um")
show("array pitch", pitch/um, "um")
show("boundary layer delta", delta/um, "um")
show("diffusivity D (rough)", D, "m2/s")
show("copper in bath c_b", c_b, "mol/m3")
show("sulfuric acid in bath", acid, "mol/m3")
show("copper molar mass", molar_mass*1e3, "g/mol", 5)
show("copper density", density, "kg/m3")
show("copper molar volume V", V, "m3/mol")
show("open-area fraction p", p, "(no unit)")
show("outer length p*delta", outer/um, "um")
show("V*c_b", eps, "(no unit)")
show("V*D*c_b", K/um**2, "um2/s")
show("FILLING TIME T", T, "s")
show("FILLING TIME T", T/60, "min", 3)
show("time to half height", T_half, "s")
show("straight-column time (p = 1)", T_column, "s")
show("limiting current at start", i_start/10, "mA/cm2")
show("limiting current at end", i_end/10, "mA/cm2")
show("charge per hole area", charge/1e4, "C/cm2")
show("time at constant starting current", T_constant, "s")
show("transient run, time to 98 % height", t_transient, "s", 5)
show("steady law, time to 98 % height", t_steady, "s", 5)
show("time saved at 98 %, transient run", saved_numeric, "s", 3)
show("time saved at 98 %, formula", saved_at_stop, "s", 3)
show("time saved at full height, formula", saved_full, "s", 3)
show("cell solution: length per outer height", slope_outer, "(no unit)")
show("cell solution: length per hole depth", slope_hole, "(no unit)")
show("crowding length, cell solution", crowding/um, "um", 3)
show("crowding length, uniform-flux bound", crowding_bound/um, "um", 3)
show("change of T by crowding", percent(T_crowding), "%", 2)
show("free H+ in bath", c_H, "mol/m3")
show("HSO4- in bath", c_B, "mol/m3")
show("migration factor of flux", migration, "(no unit)")
show("change of T by migration", percent(T_migration), "%", 3)
show("upstream length for shear", upstream*100, "cm")
show("wall shear rate", shear, "1/s", 3)
show("eddy speed at mouth, overestimate", mouth_speed/um, "um/s", 3)
show("flux gain within eddy, overestimate", 100*gain, "%", 2)
show("length removed by eddy, overestimate", eddy_length/um, "um", 2)
show("change of T by eddy, overestimate", percent(T_eddy), "%", 2)
show("bath temperature", temperature, "K", 5)
show("activation energy of D (rough)", activation/1e3, "kJ/mol")
show("change of T for bath 5 K warmer", percent(T/warm), "%", 2)
show("change of T for delta 20 % larger", percent(T_delta), "%", 2)
show("T with crowding, largest migration, overestimated eddy", T_all, "s", 3)
show("T with crowding, largest migration, overestimated eddy", T_all/60, "min", 2)
print("every check passed")
```

Running it gives:

```
hole depth L: 50 um
hole diameter: 10 um
array pitch: 20 um
boundary layer delta: 100 um
diffusivity D (rough): 5e-10 m2/s
copper in bath c_b: 250 mol/m3
sulfuric acid in bath: 1800 mol/m3
copper molar mass: 63.546 g/mol
copper density: 8960 kg/m3
copper molar volume V: 7.092e-06 m3/mol
open-area fraction p: 0.1963 (no unit)
outer length p*delta: 19.63 um
V*c_b: 0.001773 (no unit)
V*D*c_b: 0.8865 um2/s
FILLING TIME T: 2517 s
FILLING TIME T: 42 min
time to half height: 1611 s
straight-column time (p = 1): 7050 s
limiting current at start: 34.64 mA/cm2
limiting current at end: 122.8 mA/cm2
charge per hole area: 136 C/cm2
time at constant starting current: 3927 s
transient run, time to 98 % height: 2483.9 s
steady law, time to 98 % height: 2494.7 s
time saved at 98 %, transient run: 10.8 s
time saved at 98 %, formula: 10.8 s
time saved at full height, formula: 11.1 s
cell solution: length per outer height: 0.1963 (no unit)
cell solution: length per hole depth: 1 (no unit)
crowding length, cell solution: 1.81 um
crowding length, uniform-flux bound: 1.88 um
change of T by crowding: 4.1 %
free H+ in bath: 1550 mol/m3
HSO4- in bath: 2050 mol/m3
migration factor of flux: 1.14 (no unit)
change of T by migration: -12.2 %
upstream length for shear: 1 cm
wall shear rate: 32 1/s
eddy speed at mouth, overestimate: 160 um/s
flux gain within eddy, overestimate: 12 %
length removed by eddy, overestimate: 1.1 um
change of T by eddy, overestimate: -2.4 %
bath temperature: 298.15 K
activation energy of D (rough): 20 kJ/mol
change of T for bath 5 K warmer: -12 %
change of T for delta 20 % larger: 8.8 %
T with crowding, largest migration, overestimated eddy: 2.24e+03 s
T with crowding, largest migration, overestimated eddy: 37 min
every check passed
```
